The subgap tail of a Lorentzian-broadened square-root absorption edge, part 2

A spectrum computed by replacing each sharp transition with a Lorentzian peak does not vanish below the band gap Eg. The problem is how large this tail is and what it means for a real material. The peak has unit area and half-width at half-maximum η, taken to be the same at every energy:

L(y) = (η/π)/(y² + η²).

Let x be the transition energy minus Eg, and let D > 0 be the distance below the gap at which the spectrum is read. For isotropic parabolic bands with reduced mass μ, x = ħ²k²/(2μ), and the number of transitions per unit energy and volume, for one spin, is

(2μ/ħ²)^(3/2) √x/(4π²).

With a constant transition strength and no electron–hole attraction, the unbroadened spectrum is the ideal edge, g(x) = A√x for x > 0. When D ≫ η, each transition contributes with weight nearly η/[π(x + D)²], and the broadened spectrum S at Eg − D follows "the law":

S ≈ Aη/(2√D), for D ≫ η.

The leading relative deficit of the exact value is η²/(8D²). Most of the tail comes from states with x > D.

For a spectrum g(x) = A√x + r(x), with r of order x^(3/2) near the edge and g bounded at high energy,

S = η[A/(2√D) + B + O(√D)],

B = (1/π) ∫₀^∞ r(x)/x² dx.

In a k-mesh test on a cosine band, the difference between the tails at two distances, which removes B, was 1.0076 times that of the law.

The example is GaAs near room temperature, where the spectrum is ε₂, the imaginary part of the dielectric function. It uses Eg = 1.42 eV, A = 1 eV^(−1/2), η = 0.01 eV and D = 0.1 eV, so the photon energy is 1.32 eV. The law gives ε₂ = 0.0158. With photon energy E and refractive index n = 3.6, the absorption coefficient is

α = Eε₂/(nħc),

which gives 294 cm⁻¹.

**Q.** Could the crystal really absorb that much there?

**A.** A rough description of the thermal and disorder-induced edge is an Urbach exponential. Taking 8000 cm⁻¹ at the gap and an Urbach energy of 7.5 meV,

α(Urbach) = 8000 exp(−0.1/0.0075) cm⁻¹ = 0.013 cm⁻¹.

The Lorentzian value is larger by a factor of about 2.3 × 10⁴. With D and everything else fixed, the law would match the exponential at this one energy for η = 4.4 × 10⁻⁷ eV. Even then the two curves would have different slopes. The constant-η tail is not a model of the Urbach edge.

**Q.** But lifetimes are real, and they give Lorentzians.

**A.** A response damped as exp(−ηt/ħ) from the first instant does have this line shape. In units with ħ = 1,

(1/π) Re ∫₀^∞ exp(iyt − ηt) dt = (1/π) Re [1/(η − iy)] = L(y).

The assumption that matters is that the same damping applies at every detuning y, however far from resonance. A width measured near a line centre does not establish it. The comparison with the Urbach estimate indicates that it fails badly here.

**Q.** You also assumed that the square root extends upward without limit. Start with the factor 1/E² in ε₂.

**A.** With a constant momentum matrix element, ε₂ is proportional to the joint density of states divided by E². Normalizing the factor to one at the gap gives

g(x) = A√x [Eg/(Eg + x)]².

For positive a and b, put x = u² and separate fractions:

∫₀^∞ √x dx/[(x + a)(x + b)]
= [2/(a − b)] ∫₀^∞ [a/(u² + a) − b/(u² + b)] du
= π(√a − √b)/(a − b) = π/(√a + √b).

Differentiate once with respect to a and once with respect to b. On the left the two minus signs cancel, and

∫₀^∞ √x dx/[(x + a)²(x + b)²] = π/[2√(ab) (√a + √b)³].

Set a = D and b = Eg, and multiply by AηEg²/π:

S = [Aη/(2√D)] [1 + √(D/Eg)]⁻³.

For this example the factor is 0.494. The optical factor alone halves the tail, although D is only 7% of the gap, because the correction depends on √(D/Eg). This applies when 1/E² is taken at each transition energy, before broadening. If a program broadens the transitions first and then divides by the square of the photon energy, the factor is instead [Eg/(Eg − D)]² = 1.16, so check which order yours uses.

**Q.** Could I have used the constant B instead?

**A.** Expanding the factor gives 1 − 3√(D/Eg), so B = −3A/(2√Eg) = −1.26 eV⁻¹. The law contributes A/(2√D) = 1.58 eV⁻¹. Their sum is 0.32 eV⁻¹, whereas the full expression gives 1.58 × 0.494 = 0.78 eV⁻¹. At this distance the omitted terms matter, and the constant alone is a poor correction.

**Q.** GaAs also has excitons. Surely a binding energy of a few meV is negligible 100 meV below the gap.

**A.** The bound lines are weak at that distance, but the attraction also strengthens the continuum, which feeds the tail. I use the isotropic effective-mass model. Let a be the exciton radius and R = ħ²/(2μa²), so the bound levels are at −R/n². A constant matrix element for all k means that light creates the pair at zero separation. Each state therefore absorbs in proportion to |ψ(0)|², and s-states alone contribute.

**Q.** Derive the bound weights first.

**A.** Write the radial function as u(r) = √(4π) rψ(r), normalized by ∫u² dr = 1. It obeys

u″ = (2μ/ħ²)(V − E)u,  2μV/ħ² = −2/(ar).

Multiply by 2u′ and integrate from zero to infinity. The left side gives −u′(0)². On the right, integration by parts leaves −(2μ/ħ²)∫V′u² dr. Hence u′(0)² = (2/a)⟨1/r²⟩.

To find this average, treat the angular momentum l as continuous. The energy is −R/(nᵣ + l + 1)² at fixed radial quantum number nᵣ, and its derivative at l = 0 is 2R/n³. By the Hellmann–Feynman theorem it also equals (ħ²/2μ)⟨1/r²⟩ = Ra²⟨1/r²⟩. So ⟨1/r²⟩ = 2/(a²n³), and

|ψ(0)|² = u′(0)²/(4π) = 1/(πa³n³).

The free density of states is √x/(4π²R^(3/2)a³), because 2μ/ħ² = 1/(Ra²). In units where free pairs give √x, the line n has weight 4πR^(3/2)/n³.

**Q.** And the continuum?

**A.** For x = ħ²k²/(2μ), let y = 1/(ka) = √(R/x). Try

u = r ∫₋₁¹ e^(ikrτ) φ(τ) dτ.

Insert this in u″ + [k² + 2/(ar)]u = 0, and use r e^(ikrτ) = (ik)⁻¹ d(e^(ikrτ))/dτ with one integration by parts. The condition on φ is

ik{[(1 − τ²)φ]′ + 2τφ} + (2/a)φ = 0,

or (1 − τ²)φ′ = 2iyφ. Its solution is φ = [(1 + τ)/(1 − τ)]^(iy), for which the boundary terms vanish.

At the origin u′(0) = ∫φ dτ, a beta integral equal to 2Γ(1 + iy)Γ(1 − iy) = 2|Γ(1 + iy)|². At large r the two endpoints dominate. Near τ = 1, with ε = 1 − τ,

∫₀^∞ e^(−ikrε)(2/ε)^(iy) dε = 2^(iy) Γ(1 − iy)(ikr)^(iy−1).

Since |i^(iy)| = e^(−πy/2), and the other endpoint gives the complex conjugate, u oscillates with amplitude 2|Γ(1 + iy)|e^(−πy/2)/k. Continuum states are normalized by this amplitude. For a free pair the ratio of u′(0) to it is k. The enhancement is the squared ratio divided by k²:

|Γ(1 + iy)|² e^(πy) = πy e^(πy)/sinh(πy) = 2πy/(1 − e^(−2πy)).

**Q.** How do all these states combine in the tail?

**A.** Multiply the enhancement by √x, note that y√x = √R, and use π coth(πy) = 1/y + 2y Σ 1/(y² + n²), with n running from 1 to infinity. The continuum becomes

√x + π√R + 2R Σ √x/(R + n²x).

For η ≪ D − R, with D > R, weight it by η/[π(x + D)²]. The first two terms give η/(2√D) and η√R/D. For the sum, differentiating π/(√a + √b) with respect to a alone gives

∫₀^∞ √x dx/[(x + a)²(x + b)] = π/[2√a (√a + √b)²].

With a = D, b = R/n² and s = √(R/D), the continuum multiplies the law by

1 + 2s + 2s² Σ 1/(n + s)².

The bound lines add, relative to the law,

8s³ Σ n/(n² − s²)² = 2s² Σ [1/(n − s)² − 1/(n + s)²].

The terms in n + s cancel, leaving

1 + 2s + 2s² Σ 1/(n − s)².

**Q.** What is this factor for GaAs?

**A.** Rough masses of 0.067 and 0.5 electron masses, with a static dielectric constant of 12.9, give R = 4.83 meV. Then s = √(0.00483/0.1) = 0.220, and the factor is 1.67. The measured binding energy is nearer 4.2 meV, which would give 1.60. The slow dependence on √(R/D) makes a 5 meV binding energy matter at 100 meV.

**Q.** What about the curvature of the bands away from the gap?

**A.** Suppose the conduction energy obeys x(1 + βx) = ħ²k²/(2m), with β = 0.6 eV⁻¹ and a flat hole band. The enclosed volume grows as [x(1 + βx)]^(3/2), so the joint density of states is multiplied by

√(1 + βx) (1 + 2βx).

With the 1/E² factor retained, excitons omitted and x limited to 1.48 eV, this raises the tail by a factor of 1.44. The matrix element is held fixed, so this is an estimate of size, and probably a high one: conduction states lose s-character as x grows, which weakens these transitions.

**Q.** And the stronger interband peaks higher up?

**A.** Represent them roughly by ε₂ = 15 between 2.9 and 5.5 eV. Because ε₂ is odd in frequency, each positive-frequency line has a negative partner at the opposite frequency. For E₀ = 1.32 eV and both distances large compared with η, the integral of 1/(E − E₀)² minus that of 1/(E + E₀)² gives

(15 × 0.01/π)[1/1.58 − 1/4.18 − 1/4.22 + 1/6.82] = 0.0145.

This is 92% of the ideal edge tail. Held constant, it would equal the law at D = 0.119 eV. For the edge itself, with the 1/E² factor, the negative partner removes only 2.8% of the tail, provided the factor is applied before broadening. In the other order it removes √(D/(2Eg − D)) = 19% of the ideal edge tail, and the factor 1.16 found above becomes 0.93.

**Q.** Then your factor of one half from 1/E² was hardly the final answer.

**A.** It was the effect of one change made alone. A composite spectrum uses the edge up to 2.9 eV with the optical factor, excitons and nonparabolicity, then the block of peaks, and includes the negative-frequency part throughout. The edge supplies ε₂ = 0.0204 and the peaks 0.0145. The total is 0.0349, or 2.2 times the law, corresponding to about 650 cm⁻¹. The separate factors cannot simply be multiplied, because each varies with x, and the weighted average of a product is not in general the product of the averages.

**Q.** How does this model sit beside real GaAs?

**A.** The gap, masses, dielectric constant, refractive index and Urbach energy are rough room-temperature values. The amplitude A is a round choice, and the block of peaks is a crude substitute for structured absorption. The composite edge is close to measured ε₂ near 1.5 eV but falls short higher up: about 1.0 against roughly 1.6 at 2.0 eV, and 1.2 against roughly 3.8 at 2.5 eV. It omits the split-off band and the rise toward the first peak. Broadening a measured spectrum with the same η would give a larger tail, near 800 cm⁻¹. Neither 294 nor 650 cm⁻¹ is a prediction for a wafer. The assumption that matters most is the constant Lorentzian width: replacing its ideal-edge tail by the rough Urbach estimate lowers the absorption by a factor of about 2.3 × 10⁴. Doping, defects and electric fields can add subgap absorption that neither estimate includes.

**Q.** Devices also warm up. Is that a large correction?

**A.** With a rough gap slope of −0.45 meV/K, heating by 50 K lowers the gap by 22.5 meV. At fixed photon energy D falls from 0.100 to 0.0775 eV, and the law rises by √(0.100/0.0775) = 1.14. Here A and η are held fixed. The Urbach absorption is far more sensitive to the same shift, because D stands in an exponent.

**Q.** How can I recognize the artificial tail in my own calculation?

**A.** Keep the bands, matrix elements and a converged mesh fixed, and change only η. Well below the gap, with η ≪ D and no transitions nearby, the Lorentzian contribution is proportional to η. If halving η halves the subgap signal, the signal comes from the broadening. Do not rely on the slope with D alone: the higher peaks make the decay flatter than the inverse square root, while excitons and the 1/E² factor make it steeper. In the composite example the local exponent at D = 0.1 eV is about −0.65 rather than −0.5. To estimate device loss, use a model of the physical subgap processes instead of this tail. The numerical output below gives the separate contributions for the GaAs example.

Numbers as computed

```
GaAs, rough typical inputs; eps2 = imaginary dielectric function
gap Eg = 1.42 eV, edge amplitude A = 1.0 eV^-1/2
half-width eta = 0.010 eV, distance D = 0.100 eV
photon energy = 1.32 eV, refractive index = 3.6
Urbach energy = 0.0075 eV
Urbach absorption at edge = 8000 cm^-1
masses m_e, m_h = 0.067, 0.50 electron masses
static dielectric constant = 12.9
nonparabolicity = 0.6 eV^-1
upper peaks: eps2 = 15, from 2.9 to 5.5 eV
gap slope = -4.50e-04 eV/K, heating = 50 K
Pure square-root edge: D (eV), eps2 by quadrature, law, ratio
  0.01  0.045509  0.050000  0.910180
  0.02  0.034356  0.035355  0.971737
  0.05  0.022251  0.022361  0.995085
  0.10  0.015792  0.015811  0.998755
  0.30  0.009127  0.009129  0.999861
eps2 tail at D, law = 0.015811
eps2 tail at D, quadrature = 0.015792
relative deficit at D = 1.245e-03
predicted eta^2/(8D^2) = 1.250e-03
unbroadened eps2 at D above edge = 0.3162
tail / that edge value = 0.0500
absorption from the law = 293.8 cm^-1
Urbach absorption at D = 0.0130 cm^-1
law / Urbach = 2.27e+04
eta for law = Urbach at D: 4.41e-07 eV
Gaussian eps2 tail, same half-width = 6.28e-34
share of tail from x > D = 0.8183
half of tail from x > 5.128 D = 0.513 eV
cosine band, singular part: mesh / law = 1.0076
Neglected effects, as factors on the law unless labelled
1/E^2 optical factor: 0.4936
its background B = -1.2588 eV^-1 (A = 1 eV^-1/2)
exciton Rydberg R = 0.00483 eV, s = 0.2198
excitons: 1.6705
nonparabolic / parabolic, x < 1.48 eV: 1.4382
negative-frequency part / edge tail = 0.0284
upper peaks: eps2 = 0.014483, / law = 0.9160
law = upper peaks (held constant) at D = 0.119 eV
heating: D = 0.0775 eV, factor 1.1359
composite: edge part eps2 = 0.020445
composite: total eps2 = 0.034928
composite / law = 2.2091
composite absorption = 649.0 cm^-1
```
